# Why Coating Lives Combine Through Reciprocal Square Roots of Time: verification in Python

```python
"""
Result under test: if an alumina scale takes a*sqrt(t) of aluminium from a coating
and the substrate takes b*sqrt(t), independently and from one reserve Q, then
    1/sqrt(t_joint) = 1/sqrt(t_ox) + 1/sqrt(t_sub),
where t_ox and t_sub are the lives with only one of the losses acting.
Reciprocal times do not add here; they add for two paths through one growing layer
when the parabolic constant of each path stays fixed in time.

Symbols (cm, g, s inside the program):
  kp      parabolic constant, (oxygen mass gain per area)^2 / time
  D       diffusion coefficient of aluminium in gamma
  c_coat  mean aluminium content of the beta + gamma coating, mass per volume
  c_sat   content of gamma in equilibrium with beta; c_sub content of substrate
  Q       usable reserve per area, (c_coat - c_sat) * coating thickness
Life ends when beta is exhausted.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge, zero_Celsius
from scipy.optimize import brentq
from scipy.special import erf

HOUR = 3600.0

# Rough typical parameters: MCrAlY-type coating on a nickel superalloy
temperature_C = 1100.0
kp = 5e-13
D = 5e-11
density = 7.8
thickness = 150e-4
wt_coat, wt_sat, wt_sub = 10.0, 5.0, 3.0
mass_Al, mass_O = 26.982, 15.999
alumina_density = 3.95
energy_kp_eV, energy_D_eV = 3.6, 2.7

c_coat, c_sat, c_sub = (density * w / 100 for w in (wt_coat, wt_sat, wt_sub))
beta_excess = c_coat - c_sat
delta_c = c_sat - c_sub
Q = beta_excess * thickness
al_per_o = 2 * mass_Al / (3 * mass_O)

# Derived formulas
a = al_per_o * np.sqrt(kp)
b = 2 * delta_c * np.sqrt(D / np.pi)
t_ox, t_sub = (Q / a) ** 2, (Q / b) ** 2


def root_rule(t1, t2):
    return (t1 ** -0.5 + t2 ** -0.5) ** -2


def reciprocal_rule(t1, t2):
    return 1 / (1 / t1 + 1 / t2)


t_joint = root_rule(t_ox, t_sub)
t_wrong = reciprocal_rule(t_ox, t_sub)


def close(x, y, tolerance):
    return abs(x / y - 1) < tolerance


# Test: step the growth law and the diffusion equation until Q is spent.
def reservoir_life(oxidises, diffuses):
    dx = 5e-4
    r = 0.3
    dt = r * dx ** 2 / D
    c = np.zeros(500)            # substrate content above its initial value
    oxygen = uptake = lost = time = 0.0
    while True:
        previous = lost
        if oxidises:             # implicit step of d(oxygen)/dt = kp/(2 oxygen)
            oxygen = (oxygen + np.sqrt(oxygen ** 2 + 2 * kp * dt)) / 2
        if diffuses:
            entering = 2 * r * (delta_c - c[0])
            flow = r * (c[:-1] - c[1:])
            c[:-1] -= flow
            c[1:] += flow
            c[0] += entering
            uptake += entering * dx
        lost = al_per_o * oxygen + uptake
        if lost >= Q:
            return time + dt * (Q - previous) / (lost - previous)
        time += dt


sim_ox = reservoir_life(True, False)
sim_sub = reservoir_life(False, True)
sim_joint = reservoir_life(True, True)
assert close(sim_ox, t_ox, 0.01)
assert close(sim_sub, t_sub, 0.01)
assert close(sim_joint, t_joint, 0.01)
assert close(sim_joint, root_rule(sim_ox, sim_sub), 0.01)
assert reciprocal_rule(sim_ox, sim_sub) > 1.5 * sim_joint

# Test: error factor of the reciprocal-time rule, lives found by root finding.
ratios = np.logspace(-2, 2, 81)
factors = []
for ratio in ratios:
    def life(coefficient):
        return brentq(lambda t: coefficient * np.sqrt(t) - 1, 1e-6, 1e6,
                      xtol=1e-13, rtol=1e-12)
    factors.append(reciprocal_rule(life(1.0), life(ratio)) / life(1 + ratio))
factors = np.array(factors)
assert np.allclose(factors, (1 + ratios) ** 2 / (1 + ratios ** 2), rtol=1e-6)
assert close(ratios[factors.argmax()], 1, 1e-6) and close(factors.max(), 2, 1e-6)


# Test: two transport paths through the same growing scale.
def shared_layer_life(path_constants):
    dt = 5000.0
    oxygen = time = 0.0
    while al_per_o * oxygen < Q:
        k = sum(path_constants)  # both fluxes vary inversely with one thickness
        oxygen = (oxygen + np.sqrt(oxygen ** 2 + 2 * k * dt)) / 2
        time += dt
    return time


path_1 = shared_layer_life([0.3 * kp])
path_2 = shared_layer_life([0.7 * kp])
path_both = shared_layer_life([0.3 * kp, 0.7 * kp])
assert close(path_both, reciprocal_rule(path_1, path_2), 0.005)
assert root_rule(path_1, path_2) < 0.7 * path_both

# Refinement: beta recedes from both sides, gamma zones grow inside the coating.
lam = brentq(lambda x: x * (1 + erf(x)) * np.exp(x * x)
             - delta_c / (np.sqrt(np.pi) * beta_excess), 0, 3)
mu = brentq(lambda x: 2 * beta_excess * x * np.sqrt(D) - a * np.exp(-x * x), 0, 3)
front_ox = (thickness / (2 * mu)) ** 2 / D
front_sub = (thickness / (2 * lam)) ** 2 / D
front_joint = root_rule(front_ox, front_sub)
front_wrong = reciprocal_rule(front_ox, front_sub)
surface_content = c_sat - a * np.sqrt(np.pi / D) / 2 * erf(mu)
assert surface_content > 0


# Test: conserve aluminium on a grid; only gamma (content up to c_sat) conducts.
def beta_life(oxidises, diffuses):
    cells = 60
    dx = thickness / cells
    r = 0.4
    dt = r * dx ** 2 / D
    content = np.full(cells + (800 if diffuses else 0), c_sub)
    content[:cells] = c_coat
    time = 0.0
    while content[:cells].max() > c_sat * (1 + 1e-9):
        gamma = np.minimum(content, c_sat)
        flow = r * (gamma[1:] - gamma[:-1])
        content[:-1] += flow
        content[1:] -= flow
        if oxidises:
            content[0] -= a * (np.sqrt(time + dt) - np.sqrt(time)) / dx
        time += dt
    return time


grid_ox = beta_life(True, False)
grid_sub = beta_life(False, True)
grid_joint = beta_life(True, True)
# One grid cell in sixty corresponds to 3.3 % in time.
grid_tolerance = 0.035
assert close(grid_ox, front_ox, grid_tolerance)
assert close(grid_sub, front_sub, grid_tolerance)
assert close(grid_joint, front_joint, grid_tolerance)
assert close(grid_joint, root_rule(grid_ox, grid_sub), grid_tolerance)

# Neglected effects for the example's own numbers
half = t_joint / 2
t_spall = brentq(lambda t: a * (np.sqrt(half) + np.sqrt(t - half))
                 + b * np.sqrt(t) - Q, half, t_joint)
half_wall = 0.05
odd = 2 * np.arange(200) + 1
slab_uptake = delta_c * half_wall * (1 - np.sum(
    8 / (np.pi * odd) ** 2
    * np.exp(-(odd * np.pi / (2 * half_wall)) ** 2 * D * t_joint)))
wall_deficit = 1 - slab_uptake / (b * np.sqrt(t_joint))
T = temperature_C + zero_Celsius
inverse_shift = (1 / T - 1 / (T + 20)) * elementary_charge / Boltzmann
a_hot = a * np.exp(energy_kp_eV * inverse_shift / 2)
b_hot = b * np.exp(energy_D_eV * inverse_shift / 2)
t_hot = (Q / (a_hot + b_hot)) ** 2

oxygen_end = np.sqrt(kp * t_joint)
scale_um = oxygen_end * (1 + al_per_o) / alumina_density * 1e4


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}")


show("temperature", temperature_C, "C", ".0f")
show("parabolic constant kp", kp, "g^2/(cm^4 s)", ".1e")
show("diffusion coefficient D", D, "cm^2/s", ".1e")
show("density used throughout", density, "g/cm^3")
show("coating thickness", thickness * 1e4, "um", ".0f")
print(f"Al in coating, saturated gamma, substrate: {wt_coat}, {wt_sat}, {wt_sub} wt%")
show("beta excess E", beta_excess, "g/cm^3")
show("interface excess Delta C", delta_c, "g/cm^3")
show("Al/O mass ratio in alumina", al_per_o, "(ratio)")
show("reserve Q", Q * 1e3, "mg/cm^2")
show("scale coefficient a", a * 1e3 * np.sqrt(HOUR), "mg/(cm^2 h^0.5)")
show("substrate coefficient b", b * 1e3 * np.sqrt(HOUR), "mg/(cm^2 h^0.5)")
show("ratio r = b/a", b / a, "(ratio)")
show("life, oxidation only", t_ox / HOUR, "h", ".0f")
show("life, substrate loss only", t_sub / HOUR, "h", ".0f")
show("joint life, root rule", t_joint / HOUR, "h", ".0f")
show("wrong life, reciprocal times", t_wrong / HOUR, "h", ".0f")
show("wrong life / joint life", t_wrong / t_joint, "(ratio)")
show("Al demand at wrong life / reserve", (a + b) * np.sqrt(t_wrong) / Q, "(ratio)")
print(f"stepped lives, ox / sub / joint: {sim_ox/HOUR:.0f} / "
      f"{sim_sub/HOUR:.0f} / {sim_joint/HOUR:.0f} h")
show("Al in scale at joint life", a * np.sqrt(t_joint) * 1e3, "mg/cm^2")
show("Al in substrate at joint life", b * np.sqrt(t_joint) * 1e3, "mg/cm^2")
rate_unit = 1e6 * HOUR
show("mean scale loss over its own life", Q / t_ox * rate_unit, "ug/(cm^2 h)")
show("mean scale loss over joint life", a / np.sqrt(t_joint) * rate_unit, "ug/(cm^2 h)")
show("mean substrate loss over its own life", Q / t_sub * rate_unit, "ug/(cm^2 h)")
show("mean substrate loss over joint life", b / np.sqrt(t_joint) * rate_unit, "ug/(cm^2 h)")
show("largest error factor in scan", factors.max(), "(ratio)")
print(f"shared scale, path 1 / path 2 / both: {path_1/HOUR:.0f} / "
      f"{path_2/HOUR:.0f} / {path_both/HOUR:.0f} h")
show("shared scale, reciprocal-time rule", reciprocal_rule(path_1, path_2) / HOUR, "h", ".0f")
show("shared scale, root rule (wrong here)", root_rule(path_1, path_2) / HOUR, "h", ".0f")
show("inner front lambda", lam, "(number)")
show("outer front mu", mu, "(number)")
print(f"two-front lives, ox / sub / joint: {front_ox/HOUR:.0f} / "
      f"{front_sub/HOUR:.0f} / {front_joint/HOUR:.0f} h")
print(f"grid lives, ox / sub / joint: {grid_ox/HOUR:.0f} / "
      f"{grid_sub/HOUR:.0f} / {grid_joint/HOUR:.0f} h")
show("two-front wrong life, reciprocal times", front_wrong / HOUR, "h", ".0f")
show("two-front wrong life / joint life", front_wrong / front_joint, "(ratio)")
show("joint life change from moving fronts", 100 * (front_joint / t_joint - 1), "%", ".1f")
show("surface Al in two-front model", 100 * surface_content / density, "wt%", ".2f")
show("scale thickness at joint life", scale_um, "um", ".1f")
show("joint life with one full spall at half life", t_spall / HOUR, "h", ".0f")
show("life change from that spall", 100 * (t_spall / t_joint - 1), "%", ".1f")
show("diffusion length sqrt(D t) at joint life", np.sqrt(D * t_joint) * 1e4, "um", ".0f")
show("uptake deficit at joint life, 1 mm wall coated on both faces", 100 * wall_deficit, "%", ".3f")
print(f"activation energies, kp / D: {energy_kp_eV} / {energy_D_eV} eV")
show("joint life at 20 K higher temperature", t_hot / HOUR, "h", ".0f")
show("life change from 20 K", 100 * (t_hot / t_joint - 1), "%", ".1f")
print("all good")
```

Running it gives:

```
temperature: 1100 C
parabolic constant kp: 5.0e-13 g^2/(cm^4 s)
diffusion coefficient D: 5.0e-11 cm^2/s
density used throughout: 7.8 g/cm^3
coating thickness: 150 um
Al in coating, saturated gamma, substrate: 10.0, 5.0, 3.0 wt%
beta excess E: 0.39 g/cm^3
interface excess Delta C: 0.156 g/cm^3
Al/O mass ratio in alumina: 1.124 (ratio)
reserve Q: 5.85 mg/cm^2
scale coefficient a: 0.0477 mg/(cm^2 h^0.5)
substrate coefficient b: 0.07468 mg/(cm^2 h^0.5)
ratio r = b/a: 1.566 (ratio)
life, oxidation only: 15040 h
life, substrate loss only: 6136 h
joint life, root rule: 2285 h
wrong life, reciprocal times: 4358 h
wrong life / joint life: 1.907 (ratio)
Al demand at wrong life / reserve: 1.381 (ratio)
stepped lives, ox / sub / joint: 15042 / 6136 / 2285 h
Al in scale at joint life: 2.28 mg/cm^2
Al in substrate at joint life: 3.57 mg/cm^2
mean scale loss over its own life: 0.389 ug/(cm^2 h)
mean scale loss over joint life: 0.9979 ug/(cm^2 h)
mean substrate loss over its own life: 0.9534 ug/(cm^2 h)
mean substrate loss over joint life: 1.562 ug/(cm^2 h)
largest error factor in scan: 2 (ratio)
shared scale, path 1 / path 2 / both: 50140 / 21492 / 15044 h
shared scale, reciprocal-time rule: 15044 h
shared scale, root rule (wrong here): 7849 h
inner front lambda: 0.1816 (number)
outer front mu: 0.1413 (number)
two-front lives, ox / sub / joint: 15653 / 9480 / 2998 h
grid lives, ox / sub / joint: 15650 / 9477 / 2998 h
two-front wrong life, reciprocal times: 5904 h
two-front wrong life / joint life: 1.969 (ratio)
joint life change from moving fronts: 31.2 %
surface Al in two-front model: 4.80 wt%
scale thickness at joint life: 10.9 um
joint life with one full spall at half life: 1717 h
life change from that spall: -24.9 %
diffusion length sqrt(D t) at joint life: 203 um
uptake deficit at joint life, 1 mm wall coated on both faces: 0.031 %
activation energies, kp / D: 3.6 / 2.7 eV
joint life at 20 K higher temperature: 1577 h
life change from 20 K: -31.0 %
all good
```
